# Spurious Field and Dipole Correction of a Periodically Repeated Oxide Slab: test program

```python
"""Dipole correction for a periodically repeated neutral slab.
Result under test: a slab with dipole per area m in a cell of length L has the
spurious field m/(eps0 L). The sawtooth potential m z/(eps0 L) cancels it, and
the energy per area to be added is m^2/(2 eps0 L).
Units: charge e, length nm, potential V, energy eV; m is in e/nm.
z is measured from the cell centre; the sawtooth jumps at the cell boundary.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

E0 = sc.epsilon_0 * 1e-9 / sc.e                     # e/(V nm)
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
DEBYE = 1e-21 / sc.c / sc.e * 1e9                   # e nm


def laplacian(f, h):
    return (np.roll(f, -1) - 2 * f + np.roll(f, 1)) / h**2


# ---------- Test 1: self-consistent quantum Hartree slab ----------
LQ, HQ, NS = 3.0, 0.02, 0.5    # cell length, grid step, electrons per nm^2
NQ = round(LQ / HQ)
ZQ = -LQ / 2 + (np.arange(NQ) + 0.5) * HQ
WELL = -8.0 * np.exp(-(ZQ + 0.15)**2 / (2 * 0.2**2))   # fixed binding well
OPEN_KERNEL = -HQ * np.abs(ZQ[:, None] - ZQ[None, :]) / (2 * E0)
ION_Q, ION_SIGMA, ION_Z = 0.3, 0.1, 0.25               # the ion that is moved


def gaussian(center, sigma):
    return np.exp(-(ZQ - center)**2 / (2 * sigma**2)) / (
        sigma * np.sqrt(2 * np.pi))


def periodic_poisson(rho):
    k2 = (2 - 2 * np.cos(2 * np.pi * np.arange(NQ) / NQ)) / HQ**2
    rk = np.fft.fft(rho)
    rk[0] = 0
    k2[0] = 1
    return np.fft.ifft(rk / (E0 * k2)).real


def hartree(mode, shift=0.0):
    """mode: 'open', 'periodic' or 'corrected' (periodic plus sawtooth)."""
    ion = ION_Q * gaussian(ION_Z + shift, ION_SIGMA)
    ion = ion + (NS - ION_Q) * gaussian(-0.1, ION_SIGMA)
    t = HB2 / HQ**2
    kin = 2 * t * np.eye(NQ) - t * np.eye(NQ, k=1) - t * np.eye(NQ, k=-1)
    if mode != 'open':
        kin[0, -1] = kin[-1, 0] = -t
    n = NS * gaussian(-0.15, 0.15)
    converged = False
    for _ in range(300):
        rho = ion - n
        m = HQ * np.sum(rho * ZQ)
        phi = OPEN_KERNEL @ rho if mode == 'open' else periodic_poisson(rho)
        saw = m * ZQ / (E0 * LQ) if mode == 'corrected' else 0 * ZQ
        w, v = eigh(kin + np.diag(WELL - phi - saw), subset_by_index=[0, 0])
        new = NS * v[:, 0]**2 / HQ
        if np.max(np.abs(new - n)) < 1e-10:
            converged = True
            break
        n = n + 0.6 * (new - n)
    assert converged
    psi = v[:, 0]
    energy = NS * (psi @ kin @ psi) + HQ * np.sum(n * WELL)
    energy += 0.5 * HQ * np.sum(rho * phi)
    if mode == 'corrected':
        energy += m**2 / (2 * E0 * LQ)
    return dict(E=energy, m=m, eig=w[0], n=n, ion=ion, rho=rho,
                phi=phi, tot=phi + saw)


iso, per, cor = [hartree(s) for s in ('open', 'periodic', 'corrected')]

# Same charge, two Poisson solvers: they differ by the linear ramp only.
diff = OPEN_KERNEL @ cor['rho'] - periodic_poisson(cor['rho'])
slope = np.diff(diff) / HQ
assert np.allclose(slope, cor['m'] / (E0 * LQ), rtol=1e-6, atol=1e-8)
half_sum = 0.5 * HQ * np.sum(cor['rho'] * diff)
assert abs(half_sum - cor['m']**2 / (2 * E0 * LQ)) < 1e-8

# Corrected periodic calculation against the open-boundary calculation.
assert abs(cor['E'] - iso['E']) < 1e-6
assert abs(cor['m'] - iso['m']) < 1e-6
ip_iso = -iso['tot'][0] - iso['eig']
ip_cor = -cor['tot'][0] - cor['eig']
assert abs(ip_iso - ip_cor) < 1e-5
step_iso = iso['tot'][-1] - iso['tot'][0]
assert abs(step_iso - iso['m'] / E0) < 1e-5

# Band-sum form of the energy.
m_ion = HQ * np.sum(cor['ion'] * ZQ)
m_el = -HQ * np.sum(cor['n'] * ZQ)
band = NS * cor['eig'] + HQ * np.sum(cor['n'] * cor['phi'])
band += 0.5 * HQ * np.sum(cor['rho'] * cor['phi'])
band += (m_ion**2 - m_el**2) / (2 * E0 * LQ)
assert abs(band - cor['E']) < 1e-7

# Force on one ion sheet: energy difference against field expression.
DZ = 0.002
force_fd = -(hartree('corrected', DZ)['E']
             - hartree('corrected', -DZ)['E']) / (2 * DZ)
drho = ION_Q * gaussian(ION_Z, ION_SIGMA) * (ZQ - ION_Z) / ION_SIGMA**2
force_periodic = -HQ * np.sum(drho * cor['phi'])
force_extra = -ION_Q * cor['m'] / (E0 * LQ)
assert abs(force_fd - force_periodic - force_extra) < 1e-3
assert abs(force_extra) > 1e-2      # the tested term is well resolved

# Uncorrected self-consistency: energy error and a-posteriori overshoot.
err_q = iso['E'] - per['E']
err_q_formula = iso['m'] * per['m'] / (2 * E0 * LQ)
assert abs(err_q / err_q_formula - 1) < 5e-3   # linear response only
over_q = per['E'] + per['m']**2 / (2 * E0 * LQ) - iso['E']
over_q_formula = per['m'] * (per['m'] - iso['m']) / (2 * E0 * LQ)
assert over_q > 0 and abs(over_q / over_q_formula - 1) < 0.05

# ---------- Worked example: hydroxylated silica slab ----------
L, D, EPS, AREA = 3.0, 1.5, 2.1, 1.0
P_GROUP, DENSITY = 1.0, 4.0                 # D per group, groups per nm^2
m0 = P_GROUP * DENSITY * DEBYE
step = m0 / E0


def vacuum_field(length, thick, eps):
    return m0 / (E0 * (length - thick + thick / eps))


field = vacuum_field(L, D, EPS)
x = D * (1 - 1 / EPS) / L
m_per = m0 / (1 - x)
err = AREA * m0 * m_per / (2 * E0 * L)
post = AREA * m_per**2 / (2 * E0 * L)


# ---------- Test 2: dielectric slab by finite differences ----------
def dielectric_cell(m_saw, thick, eps):
    """Fixed dipole sheets outside a dielectric; sawtooth built from m_saw."""
    h = 0.01
    n = round(L / h)
    z = -L / 2 + (np.arange(n) + 0.5) * h
    link = -L / 2 + (np.arange(n) + 1) * h
    inside = (link > -thick / 2 - h / 2) & (link < thick / 2 - h / 2)
    e = np.where(inside, eps, 1.0)
    top = round((thick / 2 + 0.155 + L / 2) / h - 0.5)
    rho = np.zeros(n)
    rho[top] = m0 / (10 * h) / h
    rho[top - 10] = -rho[top]
    saw = m_saw * z / (E0 * L)
    i = np.arange(n)
    mat = np.zeros((n, n))
    mat[i, i] = -(e + np.roll(e, 1))
    mat[i, (i + 1) % n] = e
    mat[i, (i - 1) % n] = np.roll(e, 1)
    rhs = h**2 * (-rho / E0 + laplacian(saw, h))
    mat[0] = 0
    mat[0, 0] = 1          # fixes the free constant of the potential
    rhs[0] = 0
    phi = np.linalg.solve(mat, rhs)
    moment = h * np.sum(-E0 * laplacian(phi - saw, h) * z)
    f_vac = -(phi[6] - phi[5]) / h
    f_ox = -(phi[n // 2 + 1] - phi[n // 2]) / h
    return moment, f_vac, f_ox, 0.5 * h * np.sum(rho * phi), phi


raw = dielectric_cell(0.0, D, EPS)
assert abs(raw[0] / m_per - 1) < 1e-7
assert abs(raw[1] / field - 1) < 1e-7
assert abs(raw[2] / (field / EPS) - 1) < 1e-7
history = [0.0]
for _ in range(45):
    final = dielectric_cell(history[-1], D, EPS)
    history.append(final[0])
ratio = (history[3] - history[2]) / (history[2] - history[1])
assert abs(ratio + x / (1 - x)) < 1e-6
assert abs(history[-1] / m0 - 1) < 1e-7
assert abs(final[1]) < 1e-7 and abs(final[2]) < 1e-7
assert abs(final[4][-1] - final[4][0] - step) < 1e-7
assert abs(AREA * (final[3] - raw[3]) / err - 1) < 1e-6

D_BIG, EPS_BIG = 2.4, 3.9      # x above 1/2: plain iteration must diverge
seq = [0.0]
for _ in range(3):
    seq.append(dielectric_cell(seq[-1], D_BIG, EPS_BIG)[0])
ratio_big = (seq[3] - seq[2]) / (seq[2] - seq[1])
x_big = D_BIG * (1 - 1 / EPS_BIG) / L
assert abs(ratio_big + x_big / (1 - x_big)) < 1e-6 and abs(ratio_big) > 1


# ---------- Test 3: three-dimensional lattice of Gaussian dipoles ----------
def lattice_energy(length, side=1.0, half=0.1, sigma=0.1):
    """Charges +1 and -1 at +half and -half; returns raw and corrected."""
    g = 2 * np.pi / side * np.arange(-9, 10)
    nz = int(np.ceil(60 * length / (2 * np.pi)))
    gz = 2 * np.pi / length * np.arange(-nz, nz + 1)
    gx, gy, gk = np.meshgrid(g, g, gz, indexing='ij')
    g2 = gx**2 + gy**2 + gk**2
    keep = g2 > 1e-12
    s2 = 4 * np.sin(gk[keep] * half)**2 * np.exp(-g2[keep] * sigma**2)
    vol = side**2 * length
    e_raw = np.sum(s2 / g2[keep]) / (2 * E0 * vol)
    return e_raw, e_raw + (2 * half)**2 / (2 * E0 * vol)


ref3 = lattice_energy(8.0)[1]
a3, b3 = lattice_energy(2.0), lattice_energy(2.25)
decay = (b3[1] - ref3) / (a3[1] - ref3)
decay_formula = np.exp(-2 * np.pi * 0.25)
assert abs(decay / decay_formula - 1) < 0.03   # higher lateral waves remain
assert abs(a3[1] - ref3) < 1e-2 * abs(a3[0] - ref3)

# ---------- Size of neglected effects ----------
EPS_ION, BREAKDOWN, AFFINITY, LEVEL, TEMP = 3.9, 10.0, 0.9, 4.0, 300.0
f_ion = vacuum_field(L, D, EPS_ION)
f_thick = vacuum_field(L, D + 0.1, EPS)
lateral = np.exp(-2 * np.pi * (L - D) / np.sqrt(AREA))
depth = LEVEL - step
cut_density = np.exp(-2 * np.sqrt(depth / HB2) * (L - D) / 2)
kt = sc.k * TEMP / sc.e
bias = P_GROUP * DEBYE * field


def show(label, value, unit='', fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("WORKED EXAMPLE")
show("cell length L", L, "nm", '.1f')
show("slab thickness d", D, "nm", '.1f')
show("lateral cell area A", AREA, "nm^2", '.1f')
show("electronic relative permittivity", EPS, "", '.1f')
show("net normal dipole per group", P_GROUP, "D", '.1f')
show("groups per area", DENSITY, "nm^-2", '.1f')
show("vacuum permittivity", E0, "e/(V nm)", '.6f')
show("isolated dipole density m0", m0, "e/nm", '.5f')
show("vacuum step m0/eps0", step, "V")
show("response fraction x", x)
show("uncorrected dipole density m_per", m_per, "e/nm", '.5f')
show("spurious vacuum field", field * 10, "MV/cm", '.3f')
show("spurious oxide field", field / EPS * 10, "MV/cm", '.3f')
show("potential drop across vacuum", field * (L - D), "V")
show("potential drop across oxide", field * D / EPS, "V")
show("uncorrected energy too low by", err * 1e3, "meV per cell", '.2f')
show("a-posteriori term from m_per", post * 1e3, "meV per cell", '.2f')
show("a-posteriori overshoot", (post - err) * 1e3, "meV per cell", '.2f')
show("self-consistent correction from m0",
     AREA * m0**2 / (2 * E0 * L) * 1e3, "meV per cell", '.2f')
for length in (6.0, 12.0):
    f = vacuum_field(length, D, EPS)
    print(f"L = {length:.0f} nm: vacuum field {f*10:.3f} MV/cm, "
          f"energy error {AREA*m0*f/2*1e3:.2f} meV per cell")
show("sawtooth iteration factor, measured", ratio)
print(f"factor for d = {D_BIG} nm, permittivity {EPS_BIG}: {ratio_big:.4f}")
print("NEGLECTED EFFECTS")
print(f"vacuum field with permittivity {EPS_ION}: {f_ion*10:.3f} MV/cm")
print(f"oxide field with permittivity {EPS_ION}: "
      f"{f_ion/EPS_ION*10:.3f} MV/cm")
show("field change for d larger by 0.1 nm", (f_thick/field-1)*100, "%", '.2f')
show("rough breakdown field (input)", BREAKDOWN, "MV/cm", '.0f')
show("oxide field / breakdown field", field / EPS * 10 / BREAKDOWN, "", '.3f')
show("lateral image factor across vacuum", lateral, "", '.2e')
show("defect level below left vacuum (input)", LEVEL, "eV", '.1f')
show("same level below right vacuum", depth, "eV", '.3f')
show("density decay factor, surface to cut", cut_density, "", '.2e')
show("rough electron affinity, left side (input)", AFFINITY, "eV", '.1f')
show("conduction edge above right vacuum", step - AFFINITY, "eV", '.3f')
show("group dipole times spurious field", bias * 1e3, "meV", '.2f')
print(f"thermal energy at {TEMP:.0f} K: {kt*1e3:.2f} meV")
print("HARTREE TEST SLAB (L = 3 nm)")
print(f"dipole density open / corrected / uncorrected: {iso['m']:.6f} / "
      f"{cor['m']:.6f} / {per['m']:.6f} e/nm")
print(f"energy open / corrected / uncorrected: {iso['E']:.6f} / "
      f"{cor['E']:.6f} / {per['E']:.6f} eV/nm^2")
print(f"ionization energy (left) open / corrected: {ip_iso:.5f} / "
      f"{ip_cor:.5f} eV")
print(f"energy error measured / formula: {err_q*1e3:.4f} / "
      f"{err_q_formula*1e3:.4f} meV/nm^2")
print(f"overshoot measured / formula: {over_q*1e3:.4f} / "
      f"{over_q_formula*1e3:.4f} meV/nm^2")
print(f"ion force by differences / from field: {force_fd:.5f} / "
      f"{force_periodic+force_extra:.5f} eV/nm per nm^2")
show("sawtooth part of that force", force_extra, "eV/nm per nm^2", '.5f')
print("THREE-DIMENSIONAL DIPOLE LATTICE (side 1 nm, L = 2 nm)")
show("energy error without correction", (a3[0]-ref3)*1e3, "meV", '.3f')
show("energy error with correction", (a3[1]-ref3)*1e3, "meV", '.5f')
print(f"error ratio L = 2.25 to 2 nm, measured / exponential: "
      f"{decay:.4f} / {decay_formula:.4f}")
print("OK")
```

Printed output:

```
WORKED EXAMPLE
cell length L: 3.0 nm
slab thickness d: 1.5 nm
lateral cell area A: 1.0 nm^2
electronic relative permittivity: 2.1
net normal dipole per group: 1.0 D
groups per area: 4.0 nm^-2
vacuum permittivity: 0.055263 e/(V nm)
isolated dipole density m0: 0.08328 e/nm
vacuum step m0/eps0: 1.5069 V
response fraction x: 0.2619
uncorrected dipole density m_per: 0.11283 e/nm
spurious vacuum field: 6.805 MV/cm
spurious oxide field: 3.241 MV/cm
potential drop across vacuum: 1.0208 V
potential drop across oxide: 0.4861 V
uncorrected energy too low by: 28.34 meV per cell
a-posteriori term from m_per: 38.39 meV per cell
a-posteriori overshoot: 10.06 meV per cell
self-consistent correction from m0: 20.92 meV per cell
L = 6 nm: vacuum field 2.890 MV/cm, energy error 12.03 meV per cell
L = 12 nm: vacuum field 1.344 MV/cm, energy error 5.60 meV per cell
sawtooth iteration factor, measured: -0.3548
factor for d = 2.4 nm, permittivity 3.9: -1.4684
NEGLECTED EFFECTS
vacuum field with permittivity 3.9: 7.996 MV/cm
oxide field with permittivity 3.9: 2.050 MV/cm
field change for d larger by 0.1 nm: 2.42 %
rough breakdown field (input): 10 MV/cm
oxide field / breakdown field: 0.324
lateral image factor across vacuum: 8.07e-05
defect level below left vacuum (input): 4.0 eV
same level below right vacuum: 2.493 eV
density decay factor, surface to cut: 5.37e-06
rough electron affinity, left side (input): 0.9 eV
conduction edge above right vacuum: 0.607 eV
group dipole times spurious field: 14.17 meV
thermal energy at 300 K: 25.85 meV
HARTREE TEST SLAB (L = 3 nm)
dipole density open / corrected / uncorrected: 0.118354 / 0.118354 / 0.121095 e/nm
energy open / corrected / uncorrected: -2.873932 / -2.873932 / -2.917157 eV/nm^2
ionization energy (left) open / corrected: 6.59454 / 6.59454 eV
energy error measured / formula: 43.2252 / 43.2233 meV/nm^2
overshoot measured / formula: 0.9989 / 1.0008 meV/nm^2
ion force by differences / from field: -0.80101 / -0.80101 eV/nm per nm^2
sawtooth part of that force: -0.21416 eV/nm per nm^2
THREE-DIMENSIONAL DIPOLE LATTICE (side 1 nm, L = 2 nm)
energy error without correction: -180.988 meV
energy error with correction: -0.03644 meV
error ratio L = 2.25 to 2 nm, measured / exponential: 0.2070 / 0.2079
OK
```
